**Angular-momentum compensation with unequal g factors**

Two antiparallel sublattices with magnetizations M₁, M₂ and spectroscopic g factors g₁ = 2.0, g₂ = 2.2 have cancelling angular momenta M/γ, with γ = gμ_B/ħ, when M₂/M₁ = g₂/g₁ = 1.10. The program finds this ratio without using the formula, by minimizing the exchange-mode frequency obtained from a numerical Jacobian of the torque equations. It asserts that exchange torques cancel in the sum of M/γ but not in the sum of M, and that the frequency formula holds at three other moment ratios. A six-state electron model tests the relation between the spectroscopic and magnetomechanical g factors for weak spin–orbit coupling. For a GdFeCo-like model film the output gives magnetization compensation at 220 K (an input) and angular-momentum compensation at 307 K, where a net magnetization of 41 kA/m remains. With exchange torques alone, without anisotropy, the exchange-mode frequency is 178 GHz at the first temperature and vanishes at the second. The program also computes the shifts caused by small changes in g factor and Gd magnetization, and asserts that the canting in a transverse field of 0.1 T agrees with a simple estimate within 2 percent.

## Verification by program

```python
"""Angular-momentum compensation of two antiparallel magnetic sublattices.

Result under test: the angular momenta M/gamma cancel when M2/M1 = g2/g1,
so g1 = 2.0 and g2 = 2.2 require M2 to be 10 percent larger than M1.
M: sublattice magnetization (kA/m); g: spectroscopic g factor;
gamma = g*muB/hbar (rad/(ps T)); lam: exchange constant (T per kA/m).
Sublattice 1 is Gd-like, sublattice 2 is FeCo-like (rough model values).
"""
import numpy as np
from scipy.constants import hbar, physical_constants
from scipy.optimize import brentq, fsolve, minimize_scalar

mu_b = physical_constants["Bohr magneton"][0]
g1, g2 = 2.0, 2.2
gamma1, gamma2 = (g * mu_b / hbar * 1e-12 for g in (g1, g2))


def torques(state, lam):
    """Time derivatives of both magnetization vectors, exchange only."""
    m1, m2 = state[:3], state[3:]
    return np.concatenate([-gamma1 * np.cross(m1, -lam * m2),
                           -gamma2 * np.cross(m2, -lam * m1)])


def exchange_frequency(size1, size2, lam):
    """Frequency in GHz from a numerical Jacobian at antiparallel order."""
    state = np.array([0.0, 0.0, -size1, 0.0, 0.0, size2])
    columns = [(torques(state + e, lam) - torques(state - e, lam)) / 2
               for e in np.eye(6)]
    eigenvalues = np.linalg.eigvals(np.array(columns).T)
    return 1000 * np.max(np.abs(eigenvalues)) / (2 * np.pi)


# Locate compensation from the dynamics, without using the ratio formula.
search = minimize_scalar(lambda r: exchange_frequency(400.0, 400.0 * r, 0.1),
                         bounds=(1.0, 1.25), method="bounded",
                         options={"xatol": 1e-7})
ratio_dynamic = search.x
ratio = g2 / g1
assert abs(ratio_dynamic - ratio) < 1e-3

# Exchange conserves the sum of M/gamma but not the sum of M.
rng = np.random.default_rng(4)
rates = torques(rng.normal(size=6), 1.0)
angular_rate = rates[:3] / gamma1 + rates[3:] / gamma2
moment_rate = rates[:3] + rates[3:]
assert np.linalg.norm(angular_rate) < 1e-12
assert np.linalg.norm(moment_rate) > 1e-3

# Frequency formula away from compensation, on both sides.
for r in (0.8, 1.0, 1.3):
    formula = 1000 * 0.1 * 400 * abs(gamma2 - gamma1 * r) / (2 * np.pi)
    assert abs(exchange_frequency(400.0, 400.0 * r, 0.1) / formula - 1) < 1e-6

# One hole in a p shell: crystal field 1, spin-orbit constant zeta < 0.
raising = np.diag([np.sqrt(2), np.sqrt(2)], 1)
orbital = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
           np.diag([1.0, 0.0, -1.0])]
pauli_half = [np.array([[0, 1], [1, 0]]) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2, np.diag([0.5, -0.5])]
L = [np.kron(a, np.eye(2)) for a in orbital]
S = [np.kron(np.eye(3), a) for a in pauli_half]


def electron_model(zeta, field=1e-5):
    """Return g from the Zeeman splitting and |<Lx + Sx>| in hbar."""
    h = L[2] @ L[2] + zeta * sum(a @ b for a, b in zip(L, S))
    energy, vectors = np.linalg.eigh(h + field * (L[0] + 2 * S[0]))
    ground = vectors[:, 0]
    total = abs(np.vdot(ground, (L[0] + S[0]) @ ground).real)
    return (energy[1] - energy[0]) / field, total


for zeta in (-0.1, -0.03):
    g_split, j_total = electron_model(zeta)
    g_mech = (g_split / 2) / j_total
    # Remaining errors are of second order in zeta.
    assert abs(g_split - (2 - 2 * zeta)) < 4 * zeta**2
    assert abs(1 / g_split + 1 / g_mech - 1) < zeta**2
g_split, j_total = electron_model(-0.1)
assert j_total > 0.55
g_mech2 = g2 / (g2 - 1)

# Model film: power-law magnetizations with a common Curie temperature.
t_curie, t_mag = 450.0, 220.0
beta1, beta2, m2_zero = 0.7, 0.5, 800.0
m1_zero = m2_zero * (1 - t_mag / t_curie) ** (beta2 - beta1)


def magnetizations(t, scale1=1.0):
    x = 1 - t / t_curie
    return scale1 * m1_zero * x**beta1, m2_zero * x**beta2


def angular_temperature(g_second=g2, scale1=1.0):
    def net(t):
        a, b = magnetizations(t, scale1)
        return b / g_second - a / g1
    return brentq(net, 1.0, t_curie - 0.1)


t_ang = angular_temperature()
t_formula = t_curie - (t_curie - t_mag) * ratio ** (-1 / (beta1 - beta2))
assert abs(t_ang - t_formula) < 1e-6
m1_a, m2_a = magnetizations(t_ang)
m1_m, m2_m = magnetizations(t_mag)
assert abs(m1_m - m2_m) < 1e-9
spin_density = m1_a * 1e3 * hbar / (g1 * mu_b)

exchange_field = 50.0
lam = exchange_field / m2_a
f_mag = exchange_frequency(m1_m, m2_m, lam)
f_ang = exchange_frequency(m1_a, m2_a, lam)
assert f_mag > 10 and f_ang < 1e-3 * f_mag

# Neglected effects: uncertain g, composition, and field-induced canting.
shift_g = angular_temperature(g_second=g2 + 0.02) - t_ang
shift_gd = angular_temperature(scale1=1.01) - t_ang
b_transverse, anisotropy = 0.1, 50.0  # T, kJ/m^3
coupling = lam * m1_a * m2_a          # kJ/m^3


def equilibrium(angles):
    a1, a2 = angles
    pull = coupling * np.sin(a1 - a2)
    return [(-pull - b_transverse * m1_a * np.cos(a1)
             + anisotropy / 2 * np.sin(2 * a1)) / coupling,
            (pull - b_transverse * m2_a * np.cos(a2)
             + anisotropy / 2 * np.sin(2 * a2)) / coupling]


angles = fsolve(equilibrium, [np.pi, 0.0], xtol=1e-12)
assert np.max(np.abs(equilibrium(angles))) < 1e-10
canting = abs(np.pi - (angles[0] - angles[1]))
estimate = b_transverse * (m1_a + m2_a) / (2 * coupling)
assert abs(canting / estimate - 1) < 0.02
spins = [m / g * np.array([np.cos(a), np.sin(a)])
         for m, g, a in zip((m1_a, m2_a), (g1, g2), angles)]
leftover = np.linalg.norm(spins[0] + spins[1]) / (m1_a / g1)
assert leftover < 0.1 * (ratio - 1)

print(f"g factors of sublattices 1 and 2: {g1:.1f}, {g2:.1f}")
print(f"Required M2/M1 = g2/g1: {ratio:.3f}")
print(f"M2/M1 located from the dynamics: {ratio_dynamic:.4f}")
print(f"Difference relative to smaller moment: {100*(ratio-1):.1f} %")
print(f"Difference relative to larger moment: {100*(1-1/ratio):.1f} %")
print(f"S2/S1 when the moments are equal: {g1/g2:.3f}")
print(f"Electron model, g from splitting: {g_split:.3f}")
print(f"Electron model, spin plus orbital: {j_total:.3f} hbar")
print(f"Magnetomechanical g' for g = 2.2: {g_mech2:.3f}")
print(f"M2/M1 if g' were used instead: {g_mech2/g1:.3f}")
print(f"Curie temperature (input): {t_curie:.0f} K")
print(f"Magnetization compensation (input): {t_mag:.0f} K")
print(f"Exponents Gd, FeCo (input): {beta1:.1f}, {beta2:.1f}")
print(f"FeCo amplitude (input): {m2_zero:.0f} kA/m")
print(f"Gd amplitude: {m1_zero:.1f} kA/m")
print(f"Each magnetization at T_M: {m1_m:.1f} kA/m")
print(f"Angular-momentum compensation T_A: {t_ang:.1f} K")
print(f"T_A - T_M: {t_ang-t_mag:.1f} K")
print(f"Gd magnetization at T_A: {m1_a:.1f} kA/m")
print(f"FeCo magnetization at T_A: {m2_a:.1f} kA/m")
print(f"Net magnetization at T_A: {m2_a-m1_a:.1f} kA/m")
print(f"Angular momentum per sublattice at T_A: {spin_density:.3e} J s/m^3")
print(f"Exchange field on Gd at T_A (input): {exchange_field:.0f} T")
print(f"Exchange-only mode frequency at T_M: {f_mag:.1f} GHz")
print(f"Exchange-only mode frequency at T_A: {f_ang:.3f} GHz")
print(f"T_A shift for FeCo g larger by 0.02: {shift_g:.1f} K")
print(f"T_A shift for Gd moment larger by 1 %: {shift_gd:.1f} K")
print(f"Transverse field (input): {b_transverse:.1f} T")
print(f"Anisotropy (input): {anisotropy:.0f} kJ/m^3")
print(f"Canting away from antiparallel: {1000*canting:.2f} mrad")
print(f"Leftover S / sublattice S from canting: {100*leftover:.2f} %")
print("OK")
```

Output:

```
g factors of sublattices 1 and 2: 2.0, 2.2
Required M2/M1 = g2/g1: 1.100
M2/M1 located from the dynamics: 1.1000
Difference relative to smaller moment: 10.0 %
Difference relative to larger moment: 9.1 %
S2/S1 when the moments are equal: 0.909
Electron model, g from splitting: 2.180
Electron model, spin plus orbital: 0.592 hbar
Magnetomechanical g' for g = 2.2: 1.833
M2/M1 if g' were used instead: 0.917
Curie temperature (input): 450 K
Magnetization compensation (input): 220 K
Exponents Gd, FeCo (input): 0.7, 0.5
FeCo amplitude (input): 800 kA/m
Gd amplitude: 914.9 kA/m
Each magnetization at T_M: 571.9 kA/m
Angular-momentum compensation T_A: 307.2 K
T_A - T_M: 87.2 K
Gd magnetization at T_A: 409.7 kA/m
FeCo magnetization at T_A: 450.7 kA/m
Net magnetization at T_A: 41.0 kA/m
Angular momentum per sublattice at T_A: 2.329e-06 J s/m^3
Exchange field on Gd at T_A (input): 50 T
Exchange-only mode frequency at T_M: 177.6 GHz
Exchange-only mode frequency at T_A: 0.000 GHz
T_A shift for FeCo g larger by 0.02: 6.3 K
T_A shift for Gd moment larger by 1 %: 6.9 K
Transverse field (input): 0.1 T
Anisotropy (input): 50 kJ/m^3
Canting away from antiparallel: 2.10 mrad
Leftover S / sublattice S from canting: 0.21 %
OK
```
